# One Straight Semilog Decade Does Not Prove an Exponential Band Tail

## What dimensions and symmetry fix

Let $g(x)$ be the density of tail states at energy distance $x$ into the gap. Its steepness is described by the local Urbach energy

$$E_U(x)=-\left(\frac{d\ln g}{dx}\right)^{-1}.$$

The minus sign makes $E_U$ positive for a falling tail. A constant prefactor in $g$ adds a constant to $\ln g$ and drops out of the derivative.

An exponential tail $g\propto e^{-x/E_0}$ has a special symmetry. Shifting it by an energy $a$ multiplies it by the constant $e^{-a/E_0}$, which cannot affect $E_U$. The local Urbach energy is therefore the same everywhere, and it equals $E_0$.

A Gaussian tail

$$g(x)=g_0\,e^{-x^2/2\sigma^2},\qquad x>0,$$

has a centre, from which $x$ is measured, and a standard deviation $\sigma$. Since $g_0$ drops out, the only energies available are $x$ and $\sigma$, so $E_U=\sigma f(x/\sigma)$ with some function $f$. If the tail is followed from $x=s\sigma$ until it has fallen by $n$ decades, the ratio of the final to the initial $E_U$ can depend only on the pure numbers $s$ and $n$. The material's energy scale cancels.

All energies below share one unit. The algebra holds in atomic units, and the numbers are in eV.

## The counter-example

Take $\sigma=0.30$ eV and start three standard deviations out, at $x_1=0.90$ eV. Differentiating $\ln g=\ln g_0-x^2/2\sigma^2$ gives $d\ln g/dx=-x/\sigma^2$, hence

$$E_U(x)=\frac{\sigma^2}{x},\qquad E_U(x_1)=\frac{0.0900}{0.900}=0.100\ \text{eV}.$$

The decade ends at $x_2$, where $g(x_2)=g(x_1)/10$. Taking logarithms,

$$\frac{x_2^2-x_1^2}{2\sigma^2}=\ln 10,$$

$$x_2^2=0.8100+2(0.0900)(2.3026)=1.2245\ \text{eV}^2.$$

Thus $x_2=1.1066$ eV, or $3.6885\,\sigma$, and

$$E_U(x_2)=\frac{0.0900}{1.1066}=0.0813\ \text{eV}.$$

The local Urbach energy has fallen by 18.7 percent of its starting value. The logarithmic slope $1/E_U$ has risen by 23.0 percent of its own starting value; the two percentages describe the same change.

This tail is Gaussian by construction, yet over a whole decade its slope changes only modestly. A nearly straight decade therefore does not imply an exponential. The example does not show that exponential tails are absent from real materials; it shows that this evidence is insufficient.

## The general statement and its proof

**Statement.** For a Gaussian tail followed from $x_1=s\sigma$, with $s>0$, through a fall of $n$ decades,

$$\frac{E_U(x_2)}{E_U(x_1)}=\left(1+\frac{2n\ln 10}{s^2}\right)^{-1/2}.$$

**Proof.** The condition $g(x_2)=10^{-n}g(x_1)$ gives $x_2^2=x_1^2+2n\sigma^2\ln 10$. Since $E_U=\sigma^2/x$, the required ratio is $x_1/x_2$. Dividing the expression for $x_2^2$ by $x_1^2=s^2\sigma^2$ gives

$$\frac{x_2^2}{x_1^2}=1+\frac{2n\ln 10}{s^2},$$

and the inverse square root is the result.

The 19 percent belongs to $s=3$ and $n=1$. Over one decade the fall is 57.8 percent from $1\sigma$, 31.8 percent from $2\sigma$, and 8.1 percent from $5\sigma$. From $3\sigma$ it grows to 37.2 percent over three decades. Halving $E_U$ requires $1+2n\ln10/s^2=4$, so $n=3s^2/(2\ln10)$, which is 5.86 decades for $s=3$.

The limit of large $s$ shows how a Gaussian can imitate an exponential. Hold the starting value $E_0=\sigma/s$ fixed and move a distance $d$ beyond $x_1$. Then

$$\ln\frac{g(x_1+d)}{g(x_1)}=-\frac{2x_1d+d^2}{2\sigma^2}=-\frac{d}{E_0}-\frac{d^2}{2s^2E_0^2}.$$

The second term vanishes as $s\to\infty$ at fixed $d$, leaving an exponential.

## Why the decade looks straight

Draw the semilog line through both ends of the decade. Let $L=(x_2-x_1)/\sigma=0.6885$, and let $m$ measure position, with $m=0$ at the start and $m=1$ at the end. At $x=(s+mL)\sigma$,

$$\ln\frac{g_{\rm line}}{g}=-\frac{s^2}{2}-m\ln10+\frac{(s+mL)^2}{2}
=-m\ln10+msL+\frac{m^2L^2}{2}.$$

Because the line meets the Gaussian at $m=1$, $\ln10=sL+L^2/2$. Substitution cancels the terms in $sL$:

$$\ln\frac{g_{\rm line}}{g}=\frac{m(m-1)L^2}{2}.$$

Between the ends this is negative, so the line lies below the Gaussian. The gap is largest at $m=1/2$, where its size is $L^2/8=0.0593$ in $\ln g$, or 0.026 of a decade. That is hard to see on a semilog plot.

Outside the decade the sign reverses and the error grows quadratically. Where the extrapolated line has dropped four decades, $m=4$ and the logarithm is $6L^2=2.84$. The line then overestimates the Gaussian density by a factor of 17.

## What a fit can and cannot reveal

Place 21 evenly spaced points across the decade and label them by $u$, running from $-1$ to $1$. With $c=s+L/2$, the energy is $x=\sigma(c+Lu/2)$, and

$$\ln g=\text{constant}-\frac{cL}{2}u-\frac{L^2}{8}u^2.$$

The points are symmetric about $u=0$, so the quadratic term does not alter the slope of a least-squares line. That slope is $-cL/2$ per unit $u$. One unit of $u$ is an energy $\sigma L/2$, so the slope in energy is $-c/\sigma$. The end condition can be written $cL=\ln10$, which gives

$$E_{\rm fit}=\frac{\sigma}{c}=\frac{\sigma L}{\ln10}=0.0897\ \text{eV}.$$

This single number is the harmonic mean of the two end values, since $1/E_U(x_1)+1/E_U(x_2)=(2s+L)/\sigma=2c/\sigma$. It conceals their difference. Even without noise the fitted line has $R^2=0.9992$: the large linear drop dominates the total variance, so a high $R^2$ says little about curvature.

A direct test fits a quadratic and asks whether its coefficient differs from zero. Write $u=j/10$ with $j=-10,\ldots,10$. The part of $u^2$ that a straight line cannot absorb is $u^2-\overline{u^2}$, with squared sum

$$S=10^{-4}\left[\sum j^4-\frac{(\sum j^2)^2}{21}\right]
=10^{-4}\left[50666-\frac{770^2}{21}\right]=2.243.$$

The least-squares quadratic coefficient is $\sum(u^2-\overline{u^2})\ln g/S$. If each value of $\ln g$ carries independent noise of standard deviation $\delta$, the variance of this coefficient is $\delta^2S/S^2=\delta^2/S$. The expected bend, in standard errors, is therefore

$$z=\frac{L^2}{8}\frac{\sqrt S}{\delta}=\frac{0.0593\times1.498}{0.05}=1.78$$

for $\delta=0.05$, about 5 percent noise in $g$. In simulated data with normally distributed noise, 41 percent of the sets showed a bend beyond two standard errors. The other 59 percent would pass that test as straight, although every set came from a Gaussian.

With the number of points and the noise held fixed, three decades raise $z$ to 11.8. A longer range is thus a powerful remedy as long as the relative noise does not grow much at the weak end; a detector's noise floor limits the gain. Lower noise helps too, because $z\propto1/\delta$.

A useful plot is $1/E_U$ against energy. An exponential gives a horizontal line; a Gaussian gives $x/\sigma^2$, a line of slope $1/\sigma^2$. For two values $E_1$ and $E_2$ separated by $W$, subtraction gives

$$\sigma^2=\frac{W}{1/E_2-1/E_1}.$$

The example's end values return $\sigma=0.30$ eV. Two values alone cannot confirm the Gaussian form, since any falling pair yields some $\sigma$; further points must lie on the same line. Taking the derivative amplifies noise, so the plot needs a long range or clean data. For one decade with the noise assumed above, the scatter hides the slope, and the quadratic fit is the better test.

## What straightness does establish

Suppose $E_U$ falls by at most a fraction $\varepsilon$ over $n$ decades. For a Gaussian, the general statement then requires

$$1+\frac{2n\ln10}{s^2}\le\frac{1}{(1-\varepsilon)^2},
\qquad
s^2\ge\frac{2n\ln10}{(1-\varepsilon)^{-2}-1}.$$

For three decades and $\varepsilon=0.05$, the start must lie at least $11.3\sigma$ out. With a starting value $E_0=0.10$ eV, $\sigma=sE_0$ must be at least 1.13 eV, and the centre, a distance $s\sigma=s^2E_0$ away, at least 12.8 eV from the start. Such a Gaussian is an implausible description of disorder at a band edge. Straightness over several decades thus counts strongly against a Gaussian, though it does not exclude every other slowly bending curve.

## From the density of states to measured absorption

Optical absorption does not measure $g$ directly. With a constant matrix element, and apart from a slowly varying factor in the photon energy, it follows the joint density

$$J(t)=\int g(t+e)\,D_c(e)\,de,$$

where $D_c(e)$ is the conduction-band density at energy $e$ from its edge, and $t$ is the depth from which a photon just reaches that edge. For an exponential tail, $e^{-t/E_0}$ factors out of the integral, so $J$ has the same Urbach energy as $g$, provided the remaining integral converges. If the conduction band has an exponential tail of its own, that tail must be narrower than $E_0$.

For a Gaussian, differentiation under the integral gives $-d\ln J/dt=\langle t+e\rangle/\sigma^2$, an average weighted by the integrand. With a square-root band, $e\ge0$, so absorption samples states deeper than $t$ and has a smaller Urbach energy. Starting again at $t=0.90$ eV, it falls from 0.0879 to 0.0754 eV over one decade of $J$, or by 14.3 percent. The absorption decade looks even straighter than the decade in $g$. The formula for $\sigma$ was derived for $g$; applied to these two absorption values it returns 0.314 eV instead of 0.30 eV.

Amorphous In-Ga-Zn-O gives the parameters a real setting. Its valence-band tail has an Urbach energy of very roughly 0.1 eV, and its conduction-band tail is much narrower; $\sigma=0.30$ eV was chosen to match the former and is not a measured width. Adding a 0.015 eV conduction tail leaves the fall in $J$ at 14.4 percent. Another assumption that can fail in real films is that the tail stands alone, because other subgap states also absorb. A flat background $b$ changes the local value to $(g+b)/|g'|=E_U(1+b/g)$, which raises the weak end most. Applied to the original Gaussian, a background of 1 percent of the starting signal reduces the fall from 18.7 to 11.2 percent. At 2.2 percent the two ends agree at 0.102 eV, while the value between them dips to 0.095 eV. Real subgap absorption need not be flat, so these figures indicate sensitivity and are not a correction. Reading the absorptance of a 200 nm film on glass directly as absorption coefficient, for an assumed 2000 cm$^{-1}$ and a photon energy of 3.0 eV at the start, changes the fall to 20.8 percent, with reflection from the back of the glass omitted. This figure includes interference in the film and belongs to the assumed refractive indices, 2.0 for the film and 1.5 for the glass. The numerical output also sizes the effects of energy resolution, the photon-energy prefactor and thermal emptying.

## Calculated quantities

```
standard deviation sigma: 0.30 eV
start of decade: 0.9000 eV = 3.0 sigma
end of decade: 1.1066 eV = 3.6885 sigma
width of decade: 0.2066 eV
local Urbach energy at start: 0.1000 eV
local Urbach energy at end: 0.0813 eV
fall of local Urbach energy: 18.67 percent
rise of logarithmic slope: 22.95 percent
fall over 1 decade from 1 sigma: 57.8 percent
fall over 1 decade from 2 sigma: 31.8 percent
fall over 1 decade from 4 sigma: 11.9 percent
fall over 1 decade from 5 sigma: 8.1 percent
fall over 2 decades from 3 sigma: 29.7 percent
fall over 3 decades from 3 sigma: 37.2 percent
decades that halve E_U from 3 sigma: 5.86
decade width L: 0.6885 (units of sigma)
largest gap to end-to-end line: 0.0593 in ln g, 0.0257 decade
line/Gaussian where line has dropped 4 decades: 17.2
Urbach energy of fitted line: 0.0897 eV
R squared of fitted line, no noise: 0.99923
points: 21, noise in ln g: 0.05
expected bend, 1 decade: 1.78 standard errors
simulated sets with bend beyond 2 standard errors: 41 percent
expected bend, 3 decades: 11.8 standard errors
sigma recovered from the two local energies: 0.3000 eV
E_U falls at most 5 percent in 3 decades: start >= 11.3 sigma
  then sigma >= 1.13 eV, centre >= 12.8 eV away
joint density, conduction tail 0.000 eV: E_U 0.0879 to 0.0754 eV, fall 14.3 percent
joint density, conduction tail 0.015 eV: E_U 0.0884 to 0.0757 eV, fall 14.4 percent
photon energy at start: 3.00 eV, at end: 2.79 eV
with 1/photon-energy prefactor: E_U 0.1034 to 0.0833 eV, fall 19.5 percent
resolution 0.02 eV (standard deviation) raises E_U by 0.44 percent
background 1 percent of start: E_U 0.1010 to 0.0897 eV, fall 11.2 percent
background that equalizes the ends: 2.22 percent
  E_U at both ends 0.1022 eV, lowest between 0.0952 eV
film 200 nm, index 2.0, on glass 1.5, alpha at start 2000 1/cm
read from absorptance: E_U 0.0999 to 0.0791 eV, fall 20.8 percent
kT at 300 K: 0.02585 eV; Fermi level 0.30 eV below conduction edge
log10 of empty fraction at end of decade: -41.9
```
